**End-cooled filament: divergence at a finite voltage**

For constant thermal conductivity $\kappa$ and $\sigma=\sigma_0e^{(T-T_0)/T_c}$, the peak temperature is $T_0-T_c\ln(1-v^2)$ and the current is $G_0V_c\arcsin(v)/\sqrt{1-v^2}$. Here $v=V/V_c$, $V_c=\sqrt{8\kappa T_c/\sigma_0}$, and $G_0$ is the conductance at the electrode temperature $T_0$. The program asserts that these formulas agree with a boundary-value solution driven by current, and that voltage and peak temperature rise throughout the traced branch. It also asserts negative stability eigenvalues at four voltages, settling at $0.95\,V_c$, and heating past a set temperature at $1.05\,V_c$. Contact thermal resistance and side loss are each asserted to create a turning point, and in a case of strong side loss the largest eigenvalue changes sign across it. In the example $V_c$ is 1.00 V, and the current grows from 20.2 μA at 0.60 V to 254.6 μA at 0.99 V. With activated conduction, contact resistance and side loss combined, the output shows a turning point at 0.982 V instead of a divergence.

## Numerical check

```python
"""
Result under test: a filament cooled only at its two ends, with constant thermal
conductivity kappa and sigma(T) = sigma0*exp((T-T0)/Tc), has one steady state for
each voltage V < Vc = sqrt(8*kappa*Tc/sigma0) and none above:
    Tpeak = T0 - Tc*ln(1-v^2),  I = G0*Vc*arcsin(v)/sqrt(1-v^2),  v = V/Vc.
Both diverge at Vc with no earlier turning point.

Scaled symbols: s = 2x/L (0 at centre, 1 at electrode), theta = (T-T0)/Tc,
j = J*L/(sigma0*Vc), alpha = arcsin(v), G0 = sigma0*area/L.
side_loss multiplies theta in the scaled heat balance; contact is the thermal
resistance of one contact divided by that of half the filament.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.special import k0, k1

# ---------- example inputs, SI ----------
length, radius = 100e-9, 50e-9
kappa, sigma0 = 1.0, 320.0
T0, Tc = 300.0, 40.0
kappa_side = 0.1            # surrounding porous dielectric
R_contact = 2e-9            # m^2 K/W, each electrode
heat_capacity = 3e6         # J/(m^3 K)
hop_distance = 1e-9
seebeck = 100e-6            # V/K
V_work = 0.6

area = np.pi * radius**2
Vc = np.sqrt(8 * kappa * Tc / sigma0)
G0 = sigma0 * area / length
E_act = const.k * T0**2 / Tc / const.e      # eV, same slope of ln(sigma) at T0
contact = R_contact * kappa / (length / 2)
q = np.pi / length          # decay constant of heat in the side dielectric
h_side = kappa_side * q * k1(q * radius) / k0(q * radius)
side_loss = (length / 2)**2 * 2 * h_side / (kappa * radius)
tau = heat_capacity * (length / 2)**2 / kappa


def rho_exp(theta):
    return np.exp(-theta)


def rho_arrhenius(theta):
    return np.exp(-theta / (1 + theta * Tc / T0))


# ---------- current-driven numerical branch ----------
j_grid = np.geomspace(0.05, 60, 45)
mesh = np.sin(np.pi / 2 * np.linspace(0, 1, 121))
mesh[-1] = 1.0


def trace(rho=rho_exp, loss=0.0, bi=0.0):
    """Solve the heat balance at each current; find V and the peak temperature."""
    guess = np.zeros((3, mesh.size))
    guess[2] = mesh
    volts, peaks, profiles = [], [], []
    for j in j_grid:
        def slope(s, y, j=j):
            r = rho(y[0])
            return np.vstack([-y[1], 2 * j**2 * r - loss * y[0], r])

        def ends(ya, yb):
            return np.array([ya[1], yb[0] - bi * yb[1], ya[2]])

        sol = solve_bvp(slope, ends, mesh, guess, tol=1e-6, max_nodes=20000)
        assert sol.success, sol.message
        guess = sol.sol(mesh)
        volts.append(j * sol.y[2, -1])
        peaks.append(sol.y[0, 0])
        profiles.append(sol.sol)
    logj = np.log(j_grid)
    v_of, peak_of = CubicSpline(logj, volts), CubicSpline(logj, peaks)
    dense = np.linspace(logj[0], logj[-1], 4001)
    falling = np.where(np.diff(v_of(dense)) < 0)[0]
    fold = dense[falling[0]] if falling.size else None
    return dict(v=np.array(volts), peak=np.array(peaks), profiles=profiles,
                v_of=v_of, peak_of=peak_of, fold=fold)


def peak_temperature(branch, v):
    """Peak temperature in K on the part of the branch before any turning point."""
    top = np.log(j_grid[-1]) if branch["fold"] is None else branch["fold"]
    lj = brentq(lambda z: branch["v_of"](z) - v, np.log(j_grid[0]), top)
    return T0 + Tc * float(branch["peak_of"](lj))


def fold_text(branch):
    if branch["fold"] is None:
        return "none in traced range"
    z = branch["fold"]
    return (f"{Vc*float(branch['v_of'](z)):.3f} V, peak there "
            f"{T0+Tc*float(branch['peak_of'](z)):.0f} K")


ideal = trace()
with_contact = trace(bi=contact)
with_side = trace(loss=side_loss)
arrhenius = trace(rho=rho_arrhenius)
combined = trace(rho=rho_arrhenius, loss=side_loss, bi=contact)

# ---------- closed forms against the numerical branch ----------
for j, v, peak in zip(j_grid, ideal["v"], ideal["peak"]):
    alpha = brentq(lambda a: a - j * np.cos(a), 0, np.pi / 2)
    assert abs(v - np.sin(alpha)) < 2e-5
    assert abs(peak + 2 * np.log(np.cos(alpha))) < 2e-4
assert np.all(np.diff(ideal["v"]) > 0) and np.all(np.diff(ideal["peak"]) > 0)
assert ideal["fold"] is None and ideal["v"][-1] < 1
# leading law near Vc; its first correction is below 2 percent here
limit_coefficient = j_grid[-1] * np.sqrt(1 - ideal["v"][-1]**2)
assert abs(limit_coefficient / (np.pi / 2) - 1) < 0.03

# general voltage-temperature relation, tried on Arrhenius conduction
for i in range(5, 45, 8):
    integral = quad(rho_arrhenius, 0, arrhenius["peak"][i], limit=200)[0]
    assert abs(arrhenius["v"][i]**2 / integral - 1) < 2e-4
assert arrhenius["fold"] is None and arrhenius["v"][-1] > 1

# contact resistance: closed form and position of the turning point
for i in range(0, 45, 4):
    a = brentq(lambda z: np.log(z / np.cos(z)) + contact * z * np.tan(z)
               - np.log(j_grid[i]), 1e-6, np.pi / 2 - 1e-6)
    v_formula = np.sin(a) * np.exp(-contact * a * np.tan(a))
    assert abs(with_contact["v"][i] - v_formula) < 1e-4
a_fold = brentq(lambda z: 1 / np.tan(z) - contact * (np.tan(z) + z / np.cos(z)**2),
                0.01, 1.56)
v_fold = np.sin(a_fold) * np.exp(-contact * a_fold * np.tan(a_fold))
assert with_contact["fold"] is not None
assert abs(float(with_contact["v_of"](with_contact["fold"])) - v_fold) < 1e-3
assert with_side["fold"] is not None

# ---------- SI heat balance and voltage of the closed-form profile ----------
x, a_s = sp.symbols("x alpha", positive=True)
rise = 2 * Tc * sp.log(sp.cos(2 * a_s * x / length) / sp.cos(a_s))
J_s = sigma0 * Vc * a_s / (length * sp.cos(a_s))
field_s = J_s / (sigma0 * sp.exp(rise / Tc))
balance = (kappa * sp.diff(rise, x, 2) + J_s * field_s) / (J_s * field_s)
field_fn = sp.lambdify((x, a_s), field_s, "numpy")
for a in (0.3, 0.9, 1.4):
    for frac in (0.05, 0.25, 0.45):
        assert abs(float(balance.subs({x: frac * length, a_s: a}).evalf())) < 1e-9
    voltage = 2 * quad(lambda u: length * field_fn(u * length, a), 0, 0.5)[0]
    assert abs(voltage / (Vc * np.sin(a)) - 1) < 1e-7


# ---------- linear stability at fixed voltage ----------
def largest_growth(theta_of_s, j, loss=0.0, n=600):
    """Largest eigenvalue of the linearised heat equation (scaled time)."""
    s = np.linspace(-1, 1, n + 1)
    h = s[1] - s[0]
    p_all = 2 * j**2 * np.exp(-theta_of_s(np.abs(s)))
    p = p_all[1:-1]
    total = h * (p.sum() + 0.5 * (p_all[0] + p_all[-1]))
    matrix = 2 * h * np.outer(p, p) / total - np.diag(p + loss + 2 / h**2)
    off = np.full(p.size - 1, 1 / h**2)
    matrix += np.diag(off, 1) + np.diag(off, -1)
    return eigvalsh(matrix, subset_by_index=[p.size - 1, p.size - 1])[0]


growth = {}
for v in (0.3, 0.6, 0.9, 0.99):
    a = np.arcsin(v)
    growth[v] = largest_growth(lambda s: 2 * np.log(np.cos(a * s) / np.cos(a)),
                               a / np.cos(a))
    assert growth[v] < 0
# control case with strong side loss: stability must be lost across the fold
strong_loss = 4.0
lossy = trace(loss=strong_loss)
assert lossy["fold"] is not None
i_fold = int(np.argmin(np.abs(np.log(j_grid) - lossy["fold"])))
before, after = [largest_growth(lambda s, i=i: lossy["profiles"][i](s)[0],
                                j_grid[i], strong_loss)
                 for i in (i_fold - 4, i_fold + 4)]
assert before < 0 < after

# ---------- time evolution at fixed voltage ----------
n_t = 200
s_t = np.linspace(0, 1, n_t + 1)
h_t = s_t[1]


def heat_flow(t, th, v):
    full = np.append(th, 0.0)
    r = np.exp(-full)
    j = v / (h_t * (r.sum() - 0.5 * (r[0] + r[-1])))
    lap = np.empty(n_t)
    lap[0] = 2 * (full[1] - full[0]) / h_t**2
    lap[1:] = (full[2:] - 2 * full[1:-1] + full[:-2]) / h_t**2
    return lap + 2 * j**2 * r[:-1]


def hot(t, th, v):
    return th[0] - 5.0


hot.terminal = True
below = solve_ivp(heat_flow, (0, 60), np.zeros(n_t), method="BDF", args=(0.95,),
                  events=hot, rtol=1e-6, atol=1e-8)
above = solve_ivp(heat_flow, (0, 60), np.zeros(n_t), method="BDF", args=(1.05,),
                  events=hot, rtol=1e-6, atol=1e-8)
assert below.status == 0
assert abs(below.y[0, -1] / -np.log(1 - 0.95**2) - 1) < 0.01
assert above.status == 1

# ---------- printed numbers ----------
print(f"length {length*1e9:.0f} nm, diameter {2*radius*1e9:.0f} nm")
print(f"thermal conductivity {kappa:.1f} W/(m K), side {kappa_side:.1f} W/(m K)")
print(f"sigma0 {sigma0/100:.1f} S/cm, T0 {T0:.0f} K, Tc {Tc:.0f} K")
print(f"contact thermal resistance {R_contact:.1e} m^2 K/W")
print(f"heat capacity {heat_capacity/1e6:.1f} J/(cm^3 K)")
print(f"critical voltage Vc {Vc:.3f} V")
print(f"cold conductance G0 {G0*1e6:.2f} uS, G0*Vc {G0*Vc*1e6:.2f} uA")
for V in (0.3, 0.6, 0.9, 0.99):
    v = V / Vc
    a = np.arcsin(v)
    jj = a / np.cos(a)
    E_end = jj * Vc / length
    z = const.e * E_end * hop_distance / (2 * const.k * T0)
    print(f"V {V:.2f} V: alpha {a:.4f}, peak {T0-Tc*np.log(1-v*v):.1f} K, "
          f"current {G0*Vc*jj*1e6:.2f} uA")
    print(f"   end field {E_end/1e8:.4f} MV/cm, hopping factor {np.sinh(z)/z:.3f}")
print(f"largest traced V/Vc {ideal['v'][-1]:.5f} at I/(G0 Vc) {j_grid[-1]:.0f}")
print(f"there I*sqrt(1-v^2)/(G0 Vc) {limit_coefficient:.4f}, limit {np.pi/2:.4f}")
print(f"scaled contact resistance B {contact:.3f}")
print(f"scaled side loss {side_loss:.3f}")
print(f"matching activation energy {E_act:.4f} eV")
print(f"Arrhenius limit of sigma/sigma0 {np.exp(T0/Tc):.0f}")
v_work = V_work / Vc
for name, branch in (("ideal", ideal), ("contact resistance", with_contact),
                     ("side loss", with_side), ("Arrhenius", arrhenius),
                     ("all three", combined)):
    print(f"{name}: peak at {V_work:.1f} V {peak_temperature(branch, v_work):.1f} K")
    print(f"   turning point: {fold_text(branch)}")
print(f"Arrhenius, ideal ends: peak at V = Vc {peak_temperature(arrhenius, 1.0):.0f} K")
rise_work = -Tc * np.log(1 - v_work**2)
print(f"Seebeck coefficient {seebeck*1e6:.0f} uV/K, hop distance "
      f"{hop_distance*1e9:.0f} nm")
print(f"thermoelectric voltage / V at {V_work:.1f} V "
      f"{100*seebeck*rise_work/V_work:.2f} percent")
print(f"radial temperature drop / surface rise {h_side*radius/(2*kappa):.3f}")
print(f"thermal time C(L/2)^2/kappa {tau*1e9:.2f} ns")
for v, g in growth.items():
    print(f"slowest decay time at V/Vc {v:.2f}: {-tau/g*1e9:.2f} ns")
print(f"strong side loss {strong_loss:.1f}: scaled growth rate before fold "
      f"{before:.3f}, after {after:.3f}")
print(f"0.95 Vc: settled peak {T0+Tc*below.y[0,-1]:.1f} K, formula "
      f"{T0-Tc*np.log(1-0.95**2):.1f} K")
print(f"1.05 Vc: time to reach {T0+5*Tc:.0f} K {above.t[-1]*tau*1e9:.2f} ns")
print("all good")
```

It prints:

```
length 100 nm, diameter 100 nm
thermal conductivity 1.0 W/(m K), side 0.1 W/(m K)
sigma0 3.2 S/cm, T0 300 K, Tc 40 K
contact thermal resistance 2.0e-09 m^2 K/W
heat capacity 3.0 J/(cm^3 K)
critical voltage Vc 1.000 V
cold conductance G0 25.13 uS, G0*Vc 25.13 uA
V 0.30 V: alpha 0.3047, peak 303.8 K, current 8.03 uA
   end field 0.0319 MV/cm, hopping factor 1.001
V 0.60 V: alpha 0.6435, peak 317.9 K, current 20.22 uA
   end field 0.0804 MV/cm, hopping factor 1.004
V 0.90 V: alpha 1.1198, peak 366.4 K, current 64.56 uA
   end field 0.2569 MV/cm, hopping factor 1.042
V 0.99 V: alpha 1.4293, peak 456.7 K, current 254.64 uA
   end field 1.0132 MV/cm, hopping factor 1.775
largest traced V/Vc 0.99967 at I/(G0 Vc) 60
there I*sqrt(1-v^2)/(G0 Vc) 1.5450, limit 1.5708
scaled contact resistance B 0.040
scaled side loss 0.404
matching activation energy 0.1939 eV
Arrhenius limit of sigma/sigma0 1808
ideal: peak at 0.6 V 317.9 K
   turning point: none in traced range
contact resistance: peak at 0.6 V 320.4 K
   turning point: 0.825 V, peak there 386 K
side loss: peak at 0.6 V 314.8 K
   turning point: 1.038 V, peak there 453 K
Arrhenius: peak at 0.6 V 317.7 K
   turning point: none in traced range
all three: peak at 0.6 V 316.3 K
   turning point: 0.982 V, peak there 431 K
Arrhenius, ideal ends: peak at V = Vc 391 K
Seebeck coefficient 100 uV/K, hop distance 1 nm
thermoelectric voltage / V at 0.6 V 0.30 percent
radial temperature drop / surface rise 0.101
thermal time C(L/2)^2/kappa 7.50 ns
slowest decay time at V/Vc 0.30: 3.19 ns
slowest decay time at V/Vc 0.60: 3.82 ns
slowest decay time at V/Vc 0.90: 7.39 ns
slowest decay time at V/Vc 0.99: 25.80 ns
strong side loss 4.0: scaled growth rate before fold -2.464, after 2.778
0.95 Vc: settled peak 393.1 K, formula 393.1 K
1.05 Vc: time to reach 500 K 21.14 ns
all good
```
